# Weak Ferromagnetism or Linear Magnetoelectricity: Hematite and Cr2O3 in One Corundum Group: test program

```python
# Result under test: in the corundum group R-3c the spin pattern (+ - - +)
# of hematite keeps inversion I: a net moment M is possible, the linear
# magnetoelectric tensor alpha (mu_0 M = alpha E, with M per volume) is zero.
# The pattern (+ - + -) of Cr2O3 keeps only I combined with time reversal:
# M = 0, alpha possible.
# Symbols: sites 1..4 are ordered along the threefold axis z; C2 is along x;
# eta = -1 marks an operation combined with time reversal; J, D, kappa are
# exchange, Dzyaloshinskii-Moriya and anisotropy energies in mHa for unit
# spins; u is the oxygen displacement in bohr; mu is the sublattice moment.
import itertools
import numpy as np
from scipy import constants as const

a_hex, c_hex, z_metal, x_oxy = 9.5, 26.0, 0.35, 0.31
hexcell = np.array([[a_hex, 0, 0],
                    [-a_hex / 2, a_hex * np.sqrt(3) / 2, 0],
                    [0, 0, c_hex]])
prim = np.array([[2, 1, 1], [-1, 1, 1], [-1, -2, 1]]) / 3 @ hexcell
volume = abs(np.linalg.det(prim))
metal = np.array([[0, 0, z] for z in
                  (0.5 - z_metal, z_metal, 1 - z_metal, 0.5 + z_metal)]) @ hexcell
ring = np.array([[x_oxy, 0, 0.25], [0, x_oxy, 0.25], [-x_oxy, -x_oxy, 0.25]])
oxygen = np.vstack([ring, -ring]) @ hexcell
cells = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ prim
rng = np.random.default_rng(4)

HEM = np.array([1, -1, -1, 1])
CHR = np.array([1, -1, 1, -1])
THIRD = np.array([1, 1, -1, -1])
X, Y, Z = np.eye(3)


# ---------- symmetry operations found from the atomic positions ----------
def permutation(R, t, pos):
    moved = pos @ R.T + t
    frac = (moved[:, None] - pos[None]) @ np.linalg.inv(prim)
    hit = np.abs(frac - np.round(frac)).max(-1) < 1e-9
    return hit.argmax(1) if hit.any(1).all() else None


co, si = -0.5, np.sqrt(3) / 2
C3 = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
C2 = np.diag([1.0, -1.0, -1.0])
INV = -np.eye(3)
crystal_ops, metal_ops = [], []
for n, m, p in itertools.product(range(3), range(2), range(2)):
    R = (np.linalg.matrix_power(C3, n) @ np.linalg.matrix_power(C2, m)
         @ np.linalg.matrix_power(INV, p))
    for t in (np.zeros(3), c_hex / 2 * Z):
        perm = permutation(R, t, metal)
        if perm is not None:
            metal_ops.append((R, perm))
            if permutation(R, t, oxygen) is not None:
                crystal_ops.append((R, perm))
assert len(crystal_ops) == 12 and len(metal_ops) == 24


def site_map(R):
    return [q for S, q in crystal_ops if np.allclose(S, R)][0]


assert list(site_map(INV)) == [3, 2, 1, 0]
assert list(site_map(C2)) == [1, 0, 3, 2]
assert list(site_map(INV @ C2)) == [2, 3, 0, 1]


def projectors(spins, ops):
    """Averages over the magnetic group of the spin arrangement."""
    vec, ten, count = np.zeros((3, 3)), np.zeros((9, 9)), 0
    for R, perm in ops:
        for eta in (1, -1):
            image = np.zeros((4, 3))
            image[perm] = eta * np.linalg.det(R) * spins @ R.T
            if np.allclose(image, spins):
                factor = eta * np.linalg.det(R)
                vec += factor * R
                ten += factor * np.kron(R, R)
                count += 1
    return vec / count, ten / count


def allowed(spins, ops=crystal_ops):
    vec, ten = projectors(spins, ops)
    return int(round(np.trace(vec))), int(round(np.trace(ten)))


table = {}
for name, pattern in (("+--+", HEM), ("+-+-", CHR), ("++--", THIRD)):
    for label, direction in (("z", Z), ("x", X), ("y", Y),
                             ("general", np.array([0.3, 0.5, 0.7]))):
        table[name, label] = allowed(np.outer(pattern, direction))
assert all(nm * na == 0 for nm, na in table.values())
assert [table["+--+", d] for d in "zxy"] == [(0, 0), (2, 0), (1, 0)]
assert table["+-+-", "z"] == (0, 2)
vec_x = projectors(np.outer(HEM, X), crystal_ops)[0]
vec_y = projectors(np.outer(HEM, Y), crystal_ops)[0]
assert np.allclose(vec_x, np.diag([0, 1, 1]))
assert np.allclose(vec_y, np.diag([1, 0, 0]))
form = (projectors(np.outer(CHR, Z), crystal_ops)[1]
        @ rng.normal(size=9)).reshape(3, 3)
assert np.allclose(form, np.diag(np.diag(form)))
assert np.isclose(form[0, 0], form[1, 1])
mixed = allowed(np.outer(HEM, X) + np.outer(CHR, Z))
assert mixed[0] > 0 and mixed[1] > 0
no_oxygen = allowed(np.outer(HEM, X), metal_ops)
assert no_oxygen[0] == 0

# ---------- spin model built from the atomic positions ----------
r_ref, width2 = 3.75, 4.5
J_main, j_oxy, d_oxy, kappa = 1.0, 0.02, 0.02, 0.1
mu = 4.0
images = metal[:, None] + cells[None]


def oxygen_vectors(sites, shift):
    oxy = (cells[:, None] + oxygen[None] + shift).reshape(-1, 3)
    v = oxy - sites[..., None, :]
    return v, np.linalg.norm(v, axis=-1)


def geometry(shift):
    """Oxygen-mediated exchange weights and D vectors, summed over cells."""
    def factor(sites):
        v, r = oxygen_vectors(sites, shift)
        g = np.exp(-(r**2 - r_ref**2) / width2)
        return g, v * (g / r)[..., None]

    g_home, p_home = factor(metal)
    g_img, p_img = factor(images)
    weight = np.einsum('ao,bo->ab', g_home, g_img.sum(1))
    T = np.einsum('aok,bol->abkl', p_home, p_img.sum(1))
    D = np.stack([T[..., 1, 2] - T[..., 2, 1], T[..., 2, 0] - T[..., 0, 2],
                  T[..., 0, 1] - T[..., 1, 0]], axis=-1)
    return weight, D


step = 0.01
geo = {"0": geometry(np.zeros(3))}
for axis, unit in (("x", X), ("z", Z)):
    geo["+" + axis] = geometry(step * unit)
    geo["-" + axis] = geometry(-step * unit)


def exchange(pattern, key):
    return -J_main * np.outer(pattern, pattern) + j_oxy * geo[key][0]


def matrix(pattern, aniso, key, d_scale=1.0):
    J, D = exchange(pattern, key), d_scale * d_oxy * geo[key][1]
    A = np.zeros((4, 3, 4, 3))
    for i in range(4):
        A[i, :, i, :] = -np.diag(aniso)
        for j in range(i + 1, 4):
            dx, dy, dz = D[i, j]
            cross = np.array([[0, -dz, dy], [dz, 0, -dx], [-dy, dx, 0]])
            block = J[i, j] * np.eye(3) - cross
            A[i, :, j, :] = block
            A[j, :, i, :] = block.T
    return A.reshape(12, 12)


def relax(A, spins, temp=0.0):
    """Self-consistent sublattice spins, each along its own mean field."""
    S = spins.astype(float)
    for _ in range(4000):
        h = -(A @ S.ravel()).reshape(4, 3)
        size = np.sqrt((h * h).sum(1))[:, None]
        length = 1.0
        if temp > 0:
            length = 1 / np.tanh(size / temp) - temp / size
        new = length * h / size
        change = np.abs(new - S).max()
        S = new
    assert change < 1e-12
    return S


# Symmetry of the summed D vectors, computed from the positions alone
D0 = geo["0"][1]
assert np.abs(D0[..., :2]).max() < 1e-8
assert abs(D0[0, 3, 2]) < 1e-8 and abs(D0[1, 2, 2]) < 1e-8
assert abs(D0[0, 1, 2] + D0[2, 3, 2]) < 1e-8
assert abs(D0[0, 2, 2] + D0[1, 3, 2]) < 1e-8

# Weak ferromagnetism
plane, easy_z, easy_x = -kappa * Z, kappa * Z, kappa * X
S_hem = relax(matrix(HEM, plane, "0"), np.outer(HEM, X))
M_hem = S_hem.sum(0)
J_h = exchange(HEM, "0")
D_sum = d_oxy * (D0[0, 1, 2] + D0[0, 2, 2])
J_sum = J_h[0, 1] + J_h[0, 2]
phi = np.arctan(D_sum / J_sum)
assert abs(phi) > 1e-5
assert np.isclose(np.linalg.norm(M_hem), 4 * abs(np.sin(phi / 2)), rtol=1e-6)
assert abs(M_hem @ (HEM @ S_hem)) < 1e-8
M_hem_axis = relax(matrix(HEM, easy_z, "0"), np.outer(HEM, Z)).sum(0)
M_chr_plane = relax(matrix(CHR, plane, "0"), np.outer(CHR, X)).sum(0)
M_chr_axis = relax(matrix(CHR, easy_z, "0"), np.outer(CHR, Z)).sum(0)
for M in (M_hem_axis, M_chr_plane, M_chr_axis):
    assert np.abs(M).max() < 1e-8


# Linear magnetoelectric response
def response(pattern, aniso, direction, axis, temp=0.0, d_scale=1.0):
    M = [relax(matrix(pattern, aniso, sign + axis, d_scale),
               np.outer(pattern, direction), temp).sum(0) for sign in "+-"]
    return (M[0] - M[1]) / (2 * step)


def transverse_formula(d_scale):
    force = np.zeros(3)
    for i, j in itertools.combinations(range(4), 2):
        dD = (geo["+x"][1][i, j] - geo["-x"][1][i, j]) / (2 * step)
        force += (CHR[i] - CHR[j]) * np.cross(d_scale * d_oxy * dD, Z)
    J = exchange(CHR, "0")
    return -force / (J[0, 1] + J[0, 3] + J[1, 2] + J[2, 3] + kappa)


resp_x = response(CHR, easy_z, Z, "x")
assert abs(resp_x[0]) > 1e-5 and np.abs(resp_x[1:]).max() < 1e-6
weak = 1e-3
weak_full = response(CHR, easy_z, Z, "x", d_scale=weak)[0]
assert np.isclose(weak_full, transverse_formula(weak)[0], rtol=1e-2)
lead_x = transverse_formula(1.0)[0]

temp = 0.5
resp_z_cold = response(CHR, easy_z, Z, "z")
resp_z = response(CHR, easy_z, Z, "z", temp)
assert np.abs(resp_z_cold).max() < 1e-8 and abs(resp_z[2]) > 1e-6
m_T = relax(matrix(CHR, easy_z, "0"), np.outer(CHR, Z), temp)[0, 2]
J_c = exchange(CHR, "0")
arg = m_T * (J_c[0, 1] + J_c[0, 3] - J_c[0, 2] + kappa) / temp
slope = (1 / arg**2 - 1 / np.sinh(arg)**2) / temp
dJ13 = (exchange(CHR, "+z")[0, 2] - exchange(CHR, "-z")[0, 2]) / (2 * step)
form_z = (-4 * slope * m_T * dJ13
          / (1 + slope * (J_c[0, 1] + J_c[0, 3] + J_c[0, 2] - kappa)))
assert np.isclose(resp_z[2], form_z, rtol=1e-3)

hem_me = max(np.abs(response(HEM, an, d, ax, T)).max()
             for an, d in ((easy_x, X), (easy_z, Z))
             for ax in "xz" for T in (0.0, temp))
assert hem_me < 1e-7

charge, spring = -2.0, 0.1
phys = const.physical_constants
bohr = phys['atomic unit of length'][0]
field = phys['atomic unit of electric field'][0]
mu_B = phys['Bohr magneton'][0]
to_ps = (const.mu_0 * mu * mu_B / (volume * bohr**3)
         * (charge / spring) / field * 1e12)

# ---------- spin splitting of bands without spin-orbit coupling ----------
# Hopping through oxygen falls exponentially with both metal-oxygen distances.
# The model has one s-like orbital per metal and effective metal-metal hopping,
# without explicit oxygen orbitals.
# The distance cutoffs respect the crystal symmetry and fit in the cell range.
# The size of the splitting depends on the metal-oxygen cutoff: at the wave
# vectors sampled below it converges to about 0.09 mHa for cutoffs of 20 bohr
# and more.
hop0, local, decay, reach = 2.0, 50.0, 1.5, 9.0


def hop_factor(sites):
    r = oxygen_vectors(sites, np.zeros(3))[1]
    return np.where(r < reach, np.exp(-(r - r_ref) / decay), 0.0)


separation = metal[None, :, None] + cells[None, None] - metal[:, None, None]
distance = np.linalg.norm(separation, axis=-1)
hop_oxy = hop0 * np.einsum('ao,bco->abc', hop_factor(metal), hop_factor(images))
hop_bare = np.where(distance < 17.0,
                    hop0 * np.exp(-(distance - 2 * r_ref) / decay), 0.0)


def splitting(pattern, k, hopping=hop_oxy):
    H = (hopping * np.exp(1j * separation @ k)).sum(-1)
    H = (H + H.conj().T) / 2
    up = np.linalg.eigvalsh(H - local * np.diag(pattern))
    down = np.linalg.eigvalsh(H + local * np.diag(pattern))
    return up - down


# Shortest bond whose hopping changes under the translation c/2 of the metals
half = [2, 3, 0, 1]
first = (np.inf, 0, 0)
for i, j in itertools.product(range(4), repeat=2):
    for n in np.flatnonzero(distance[i, j] < 17.0):
        gap = np.abs(separation[half[i], half[j]] - separation[i, j, n]).max(-1)
        partner = gap.argmin()
        assert gap[partner] < 1e-9
        change = hop_oxy[i, j, n] - hop_oxy[half[i], half[j], partner]
        if abs(change) > 1e-8 and distance[i, j, n] < first[0] - 1e-9:
            first = (distance[i, j, n], i + 1, j + 1)
assert a_hex < first[0] < 17.0

ks = rng.uniform(-0.3, 0.3, size=(200, 3))
split_hem = max(np.abs(splitting(HEM, k)).max() for k in ks)
split_chr = max(np.abs(splitting(CHR, k)).max() for k in ks)
split_node = max(np.abs(splitting(HEM, k * [0, 1, 1])).max() for k in ks)
split_bare = max(np.abs(splitting(HEM, k, hop_bare)).max() for k in ks)
assert split_hem > 1e-3
assert max(split_chr, split_node, split_bare) < 1e-8
small = [abs(splitting(HEM, q * np.array([1, 0, 1]))[0]) for q in (0.02, 0.01)]
power = np.log2(small[0] / small[1])
assert abs(power - 4) < 0.3

# ---------- output ----------
print(f"cell a, c = {a_hex}, {c_hex} bohr; z_metal = {z_metal}, x_O = {x_oxy}")
print(f"primitive cell volume = {volume:.2f} bohr^3")
print("metal heights z/c =", np.round(metal[:, 2] / c_hex, 3))
for name, R in (("inversion", INV), ("C2 along x", C2), ("glide", INV @ C2)):
    print(f"sites 1 2 3 4 under {name} go to", site_map(R) + 1)
print("allowed components (number for M, number for alpha):")
for (name, label), (nm, na) in table.items():
    print(f"  {name} spins along {label}: M {nm}, alpha {na}")
print(f"mixed (+--+)x and (+-+-)z: M {mixed[0]}, alpha {mixed[1]}")
print(f"(+--+) along x, oxygens ignored: M {no_oxygen[0]}")
print(f"J_main, j_oxy, d_oxy, kappa = {J_main}, {j_oxy}, {d_oxy}, {kappa} mHa")
print(f"weight: r_ref = {r_ref} bohr, width2 = {width2} bohr^2; mu = {mu} mu_B")
print(f"hematite order J12, J13 = {J_h[0, 1]:.5f}, {J_h[0, 2]:.5f} mHa")
print(f"D12z, D13z = {d_oxy*D0[0, 1, 2]:.6f}, {d_oxy*D0[0, 2, 2]:.6f} mHa")
print(f"phi = {1e3*phi:.4f} mrad = {np.degrees(phi):.4f} degrees")
print(f"tilt of each spin |phi|/2 = {5e2*abs(phi):.4f} mrad")
print(f"moment, relaxed spins = {mu*np.linalg.norm(M_hem):.6f} mu_B per cell")
print(f"moment, formula = {4*mu*abs(np.sin(phi/2)):.6f} mu_B per cell")
print(f"moment, spins along z = {mu*np.abs(M_hem_axis).max():.1e} mu_B")
print(f"Cr2O3 order, largest moment component = "
      f"{mu*max(np.abs(M_chr_plane).max(), np.abs(M_chr_axis).max()):.1e} mu_B")
print(f"Cr2O3 order J12, J13, J14 = {J_c[0, 1]:.5f}, {J_c[0, 2]:.5f}, "
      f"{J_c[0, 3]:.5f} mHa")
print(f"dMx/dux at T=0, relaxed = {mu*resp_x[0]:.6f} mu_B/bohr per cell")
print(f"dMx/dux at T=0, leading order = {mu*lead_x:.6f} mu_B/bohr per cell")
print(f"dMz/duz at T=0 = {mu*abs(resp_z_cold[2]):.1e} mu_B/bohr per cell")
print(f"temperature kT = {temp} mHa, sublattice order m = {m_T:.5f}")
print(f"dJ13/duz = {dJ13:.6f} mHa/bohr, L'/T = {slope:.6f} 1/mHa")
print(f"dMz/duz at kT, relaxed = {mu*resp_z[2]:.6f} mu_B/bohr per cell")
print(f"dMz/duz at kT, formula = {mu*form_z:.6f} mu_B/bohr per cell")
print(f"hematite order, largest dM/du = {mu*hem_me:.1e} mu_B/bohr")
print(f"oxygen charge = {charge} e, spring constant = {spring} Ha/bohr^2")
print(f"alpha_perp (T=0) = {to_ps*resp_x[0]:.5f} ps/m")
print(f"alpha_par (kT = {temp} mHa) = {to_ps*resp_z[2]:.5f} ps/m")
print(f"band model: hopping scale {hop0} mHa, local spin field {local} mHa")
print(f"hopping decay length {decay} bohr, metal-oxygen cutoff {reach} bohr")
print(f"shortest bond that can split the bands of this one-orbital model: sites {first[1]}-{first[2]}, "
      f"{first[0]:.3f} bohr")
print(f"largest sampled spin splitting at this cutoff (not converged), hematite order = {split_hem:.5f} mHa")
print(f"same on the plane kx=0 = {split_node:.1e} mHa")
print(f"same with hopping blind to oxygen = {split_bare:.1e} mHa")
print(f"largest spin splitting, Cr2O3 order = {split_chr:.1e} mHa")
print(f"power of k in the small-k splitting = {power:.3f}")
print("tests ok")
```

Printed output:

```
cell a, c = 9.5, 26.0 bohr; z_metal = 0.35, x_O = 0.31
primitive cell volume = 677.38 bohr^3
metal heights z/c = [0.15 0.35 0.65 0.85]
sites 1 2 3 4 under inversion go to [4 3 2 1]
sites 1 2 3 4 under C2 along x go to [2 1 4 3]
sites 1 2 3 4 under glide go to [3 4 1 2]
allowed components (number for M, number for alpha):
  +--+ spins along z: M 0, alpha 0
  +--+ spins along x: M 2, alpha 0
  +--+ spins along y: M 1, alpha 0
  +--+ spins along general: M 3, alpha 0
  +-+- spins along z: M 0, alpha 2
  +-+- spins along x: M 0, alpha 4
  +-+- spins along y: M 0, alpha 5
  +-+- spins along general: M 0, alpha 9
  ++-- spins along z: M 0, alpha 1
  ++-- spins along x: M 0, alpha 5
  ++-- spins along y: M 0, alpha 4
  ++-- spins along general: M 0, alpha 9
mixed (+--+)x and (+-+-)z: M 2, alpha 5
(+--+) along x, oxygens ignored: M 0
J_main, j_oxy, d_oxy, kappa = 1.0, 0.02, 0.02, 0.1 mHa
weight: r_ref = 3.75 bohr, width2 = 4.5 bohr^2; mu = 4.0 mu_B
hematite order J12, J13 = 1.10092, 1.09447 mHa
D12z, D13z = -0.048571, 0.051959 mHa
phi = 1.5433 mrad = 0.0884 degrees
tilt of each spin |phi|/2 = 0.7716 mrad
moment, relaxed spins = 0.012346 mu_B per cell
moment, formula = 0.012346 mu_B per cell
moment, spins along z = 1.3e-17 mu_B
Cr2O3 order, largest moment component = 1.1e-16 mu_B
Cr2O3 order J12, J13, J14 = 1.10092, -0.90553, 1.09447 mHa
dMx/dux at T=0, relaxed = 0.123633 mu_B/bohr per cell
dMx/dux at T=0, leading order = 0.123836 mu_B/bohr per cell
dMz/duz at T=0 = 0.0e+00 mu_B/bohr per cell
temperature kT = 0.5 mHa, sublattice order m = 0.80635
dJ13/duz = -0.036116 mHa/bohr, L'/T = 0.074792 1/mHa
dMz/duz at kT, relaxed = 0.032002 mu_B/bohr per cell
dMz/duz at kT, formula = 0.032002 mu_B/bohr per cell
hematite order, largest dM/du = 6.7e-14 mu_B/bohr
oxygen charge = -2.0 e, spring constant = 0.1 Ha/bohr^2
alpha_perp (T=0) = -0.55829 ps/m
alpha_par (kT = 0.5 mHa) = -0.14451 ps/m
band model: hopping scale 2.0 mHa, local spin field 50.0 mHa
hopping decay length 1.5 bohr, metal-oxygen cutoff 9.0 bohr
shortest bond that can split the bands of this one-orbital model: sites 1-4, 12.292 bohr
largest sampled spin splitting at this cutoff (not converged), hematite order = 0.43417 mHa
same on the plane kx=0 = 1.4e-13 mHa
same with hopping blind to oxygen = 5.4e-13 mHa
largest spin splitting, Cr2O3 order = 1.1e-13 mHa
power of k in the small-k splitting = 3.994
tests ok
```
